# A Straight Low-Bias Curve Does Not Rule Out a Schottky Barrier

**The argument under review.** A transistor with a monolayer MoS₂ channel 2 µm long is swept between −50 and +50 mV at room temperature. The current follows a straight line with a squared correlation coefficient \(R^2\) above 0.9999. The argument then runs: a Schottky contact rectifies; a rectifier has a curved characteristic; this characteristic is straight; so the contacts have no barrier, and the measured resistance belongs to the channel.

The first two statements are acceptable for voltages large enough to show the curvature. The question is whether ±50 mV is large enough, and what sets that scale. I ask that the conclusion be withdrawn unless other evidence supports it, for the reasons below.

## Why a barrier contact has a slope at zero voltage

Consider one contact between a metal and an n-type two-dimensional channel. Let \(u\) be its reverse voltage, the potential of the channel side relative to the metal, and count current as positive when electrons pass from metal to channel. Energies are measured from the metal Fermi level, so the channel Fermi level lies at \(-qu\), with \(q>0\). The band is parabolic and isotropic with mass \(m\), and \(g\) counts spin and valley states. An electron has energy \(E=E_x+\hbar^2k_y^2/2m\), and \(\mathcal T(E_x,u)\) is its transmission probability. The current per width is

\[
I(u)=\frac{qg}{h}\int dE_x\,\mathcal T(E_x,u)\int\frac{dk_y}{2\pi}\,\bigl[f(E)-f(E+qu)\bigr],\qquad f(E)=\frac{1}{1+e^{E/kT}} .
\]

Differentiate with respect to \(u\). One term contains \(\partial\mathcal T/\partial u\) times the square bracket, and the bracket vanishes at \(u=0\). The movement of the channel band edge with bias drops out for the same reason. What remains is the derivative of the bracket, \(-q f'(E)\):

\[
G_0=\frac{q^2g}{h}\int dE_x\,\mathcal T(E_x,0)\int\frac{dk_y}{2\pi}\,\frac{f(1-f)}{kT}.
\]

At \(T>0\) the thermal weight \(f(1-f)/kT\) is positive at every energy. Hence \(G_0>0\) if electrons are transmitted over some range of allowed energies. A barrier makes \(G_0\) small; it does not make it zero.

It is tempting to say that any smooth current law through the origin has a linear region. That is not quite enough: \(I\propto V^3\) is smooth and has no slope at the origin. Thermal occupation supplies the missing condition. As \(T\to0\) the weight shrinks to the Fermi level, and if nothing is transmitted there, \(G_0\) tends to zero.

The cancellation of \(\partial\mathcal T/\partial u\) was tested at 300 K for a 0.15 eV barrier, without tunnelling and with tunnelling through band bending of decay length 15 and 5 nm. The slope of the full current between −0.1 and +0.1 mV agreed with \(G_0\) to within one part in a thousand in all three cases.

## The current over a barrier

How wide the linear region is depends on the injection law. Take a barrier \(\phi\) above the metal Fermi level, with \(\mathcal T=1\) for \(E_x>\phi\) and zero below. If \(\phi\gg kT\), then \(f\approx e^{-E/kT}\), and the bracket becomes \(e^{-E/kT}(1-e^{-qu/kT})\). The two integrals separate:

\[
\int_\phi^\infty e^{-E_x/kT}dE_x=kT\,e^{-\phi/kT},\qquad
\int_{-\infty}^{\infty}\frac{dk_y}{2\pi}\,e^{-\hbar^2k_y^2/2mkT}=\frac{\sqrt{2\pi mkT}}{h}.
\]

Therefore

\[
I=I_0\left(1-e^{-qu/kT}\right),\qquad I_0=\frac{qg\sqrt{2\pi m}\,(kT)^{3/2}}{h^2}\,e^{-\phi/kT}.
\]

For small \(u\), \(I\approx I_0\,qu/kT\), so each contact has the low-bias resistance \(R_c=kT/(qI_0)\), in units of resistance times width.

## Two contacts and a channel

A transistor has two contacts, taken here as identical. When the drain is positive, the source contact is reverse biased by \(u_1\) and the drain contact is forward biased by \(u_2\). At the drain both the voltage and the current are opposite to the reverse convention, so \(-I=I_0(1-e^{qu_2/kT})\). With \(i=I/I_0\),

\[
e^{-qu_1/kT}=1-i,\qquad e^{qu_2/kT}=1+i .
\]

Taking logarithms and adding gives \(q(u_1+u_2)/kT=\ln[(1+i)/(1-i)]=2\,\mathrm{artanh}\,i\). An ohmic channel of resistance \(R_{ch}\) adds the voltage \(IR_{ch}\). With \(v=qV/kT\) and \(r=R_{ch}/R_c\),

\[
v=r\,i+2\,\mathrm{artanh}\,i .
\]

First set \(r=0\). Then \(I=I_0\tanh(qV/2kT)\). The barrier height enters through \(I_0\), which multiplies the whole curve. The normalized shape does not contain \(\phi\), so in this model no inspection of the shape can reveal it.

Solving the circuit with the full Fermi–Dirac integral shows this. For contacts alone at 300 K, the ratio of the current at 50 mV to the initial tangent is 0.773 for barriers of 0.15, 0.30 and 0.45 eV alike. The currents at 10 mV are 0.36 µA/µm, 1.1 nA/µm and 3.3 pA/µm. Five orders of magnitude in current leave the shape unchanged to three digits.

Now keep the channel. Since \(\mathrm{artanh}\,i=i+i^3/3+\dots\),

\[
v=(2+r)\,i+\tfrac23\,i^3+\dots
\]

To lowest order \(i=v/(2+r)\). Write \(i=v/(2+r)-\delta\) and keep terms up to \(v^3\). Then \((2+r)\delta=\tfrac23[v/(2+r)]^3\), and the fall below the tangent, as a fraction of the tangent, is

\[
\frac{\delta}{v/(2+r)}=\frac{2}{3}\,\frac{v^2}{(2+r)^3}.
\]

For a permitted fractional fall \(\varepsilon\), the linear window extends to

\[
V_\varepsilon=\frac{kT}{q}\sqrt{\tfrac32\,\varepsilon\,(2+r)^3}.
\]

The absence of a quadratic term relies on the contacts being identical, which makes \(I(-V)=-I(V)\). If their saturation currents are \(I_{01}\) and \(I_{02}\), the expansion of \(v\) contains \(\tfrac12I^2(1/I_{01}^2-1/I_{02}^2)\), and the curvature appears at lower voltage for at least one polarity. A strong mismatch can therefore make a device fail a linearity test that matched contacts would pass. The slope at the origin survives.

## Numbers for the device in question

I take rough values in the regime of monolayer MoS₂: \(m=0.45\,m_0\), \(g=4\), an electron density of \(5\times10^{12}\) cm⁻² and a mobility of 30 cm²/Vs at 300 K. I then insert a barrier of 0.15 eV and ask whether the sweep would have exposed it.

The prefactor of \(I_0\) is 624.5 µA/µm and \(e^{-\phi/kT}=3.02\times10^{-3}\), so \(I_0=1.89\) µA/µm. With \(kT/q=25.85\) mV, \(R_c=25.85\ \text{mV}/1.886\ \text{µA/µm}=13.7\) kΩ·µm. The sheet resistance is 41.6 kΩ per square, which gives \(R_{ch}=83.2\) kΩ·µm for 2 µm. Hence \(r=83.2/13.7=6.07\), and the total resistance is \(2(13.7)+83.2=110.6\) kΩ·µm.

At 50 mV, \(v=50/25.85=1.93\), and the predicted fall is \(\tfrac23(1.93)^2/(8.07)^3=0.5\%\). The solved circuit also gives 0.5%, and a straight line through its points has \(R^2=0.999998\). In this ballistic, fixed-barrier model the device with a barrier passes the very test that was used to exclude one.

The correlation coefficient is also an insensitive measure of curvature. Without the channel, the current at 50 mV lies 23% below the initial tangent, yet \(R^2\) is still 0.995. That value would fail the 0.9999 criterion, but it looks much closer to perfect than a 23% fall suggests. A fitted line takes a compromise slope, and \(R^2\) compares the remaining misfit with the large overall variation of the current.

The 1% window is 9 mV for the contacts alone and 71 mV with the channel; the formula gives 9.0 and 73 mV. At fixed channel resistance, a lower barrier raises \(r\) and widens the window. A very high barrier brings the window back to the 9 mV of bare contacts, with a current that may be too small to measure.

The error has consequences. If all the resistance is assigned to the channel, the inferred mobility is \(30\times83.2/110.6=23\) cm²/Vs instead of 30. That may look tolerable, but cooling makes it worse, as shown below.

## A barrier that moves with bias

The fixed barrier is an idealization. Reverse voltage steepens the band bending, and the image force then lowers the barrier further. Interface states whose charge follows the bias can also shift it. Suppose a constant fraction \(a\) of the contact voltage goes into lowering. With \(w=qu/kT\),

\[
i=e^{aw}(1-e^{-w})=w+g_2w^2+g_3w^3+\dots,
\]
\[
g_2=a-\tfrac12,\qquad g_3=\tfrac{a^2}{2}-\tfrac a2+\tfrac16 .
\]

To invert, insert \(w=i+\alpha i^2+\beta i^3\) and match powers of \(i\). The second order gives \(\alpha=-g_2\); the third gives \(\beta=-2\alpha g_2-g_3=2g_2^2-g_3\). The source contributes \(w(i)\) and the drain \(-w(-i)\), so the even terms cancel and the odd ones double:

\[
v=(2+r)\,i+2c\,i^3+\dots,\qquad c=2g_2^2-g_3=\tfrac13-\tfrac32\,a(1-a).
\]

Repeating the previous inversion, the fractional fall is \(2c\,v^2/(2+r)^3\). For \(a=0\) the earlier result returns. At \(a=1/3\) the cubic term vanishes, and just above that value the curve bends upward. This formula was tested against the solved circuit at \(v=0.1\) for \(a=0,\,0.2,\,0.5\) and \(r=0,\,3\); the falls agreed within 3% of their value. Moderate barrier lowering therefore straightens the curve of a Schottky device.

For the device above, the channel band edge lies 0.010 eV above the Fermi level, so a barrier of 0.15 eV means a band bending of 0.140 eV. If the bending decays exponentially over 15 nm, the contact field is \(F=0.140\ \text{V}/15\ \text{nm}=0.093\) MV/cm. The bulk image-force formula \(\Delta=\sqrt{q^3F/4\pi\epsilon}\), with relative permittivity 4, gives a lowering of 58 meV. A reverse voltage \(u\) adds \(qu\) to the bending and raises \(F\) in proportion. Since \(\Delta\propto\sqrt F\), the derivative at \(u=0\) is \(a=d\Delta/d(qu)=\Delta/(2\times0.140\ \text{eV})\approx0.21\). Taking the bending before lowering, with the lowered top kept at 0.15 eV, gives about 0.17 instead. Either value is a rough estimate for a thin sheet. The static part is counted within the effective \(\phi\), and the change with bias is what enters \(a\).

Would a wider sweep settle the matter? With a fixed barrier the current saturates at \(I_0\), and at 0.5 V it is 0.42 of the extrapolated tangent. When image lowering and scattering near the barrier top are included, the ratio becomes 1.02. That estimate stretches simple formulas and concerns a single voltage, but it shows that a current close to the extrapolated tangent at 0.5 V would not exclude a barrier.

## What measurement would support a conclusion

The barrier has a clearer signature in temperature. Since \(I_0\propto T^{3/2}e^{-\phi/kT}\), the contact resistance obeys \(R_c\propto T^{-1/2}e^{\phi/kT}\), and

\[
\ln\frac{1}{R_cT^{1/2}}=\text{constant}-\frac{\phi}{kT}.
\]

To isolate \(R_c\), measure the low-bias resistance of channels of several lengths. If the contacts and the sheet resistance are the same in all of them, the resistance is linear in length with intercept \(2R_c\).

I simulated this procedure with lengths of 0.5, 1, 2 and 4 µm and five temperatures from 200 to 300 K. The density was held fixed and the mobility varied as \(1/T\). The intercepts give \(R_c=13.7\) kΩ·µm at 300 K and 306 kΩ·µm at 200 K. Between these temperatures \(1/kT\) changes by 19.3 eV⁻¹, so

\[
\phi\approx\frac{\ln\left[(305.8/13.74)\sqrt{200/300}\right]}{19.3\ \text{eV}^{-1}}=0.150\ \text{eV},
\]

as does the fit to all five points. The same plot for the whole 2 µm device gives 0.084 eV, because the channel resistance is large near 300 K and hides part of the change in \(R_c\).

Cooling also separates the two interpretations of the original data. From 300 to 200 K, the assumed channel resistance falls to 0.67 of its value, while that of the device with barriers rises sixfold, to about 667 kΩ·µm. Someone who still assigned it all to the channel would infer a mobility of \(30\times83.2/667=3.7\) cm²/Vs, when the value put in is 45. From the low-bias slope alone, a contact effect would have been read as a channel whose mobility collapses on cooling. The full sweep would give a warning in this fixed-barrier model: at 200 K, \(r=0.18\) and \(v=2.9\) at 50 mV, and the equation for \(v\) puts the current about a third below its initial tangent.

## How far the model can be trusted

The numbers describe a model. The mass, density and mobility are rough values for monolayer MoS₂ on 300 nm of SiO₂; the barrier and the bending length vary with metal and processing. The chosen density needs a gate overdrive of about 70 V and an oxide field of 2.3 MV/cm, below the rough breakdown scale of 10 MV/cm. Many real contacts lie on top of the sheet instead of at its edge, which changes the injection geometry; I have not sized that effect.

Fermi statistics change the contact conductance by 0.2%. Two other corrections are large, and I estimate them separately at 300 K:

- **Tunnelling.** In a semiclassical (WKB) estimate, the contact conductance rises by a factor of 1.8 for a bending length of 15 nm and 3.8 for 5 nm. These factors neglect quantum reflection at the metal interface, which lowers them by an amount that depends on the band structure of the metal. The apparent barriers from the temperature plot drop to 0.127 and 0.092 eV in this estimate. The departure from linearity at 50 mV shrinks below 0.1%, partly because a smaller \(R_c\) raises \(r\).
- **Scattering near the barrier top.** At 30 cm²/Vs the mean free path is 1–2 nm, shorter than the roughly 3 nm over which the barrier falls by \(kT\), so the ballistic numbers above are a limiting case for this device. Emission in series with diffusion multiplies the contact conductance by 0.36, which raises \(R_c\) to about 39 kΩ·µm. With that factor held fixed, the fall at 50 mV grows from 0.5% to 3.6%, which puts \(R^2\) at about 0.9999, on the edge of the criterion. When the factor and the image lowering both follow the bias, the fall is 0.2% with \(a\approx0.21\), and it stays below 1% if the bending is taken before lowering. The scattering factor rises to 0.55 at 200 K, so this effect too lowers the apparent barrier, to 0.128 eV.

For the worked device, with identical contacts and a 0.15 eV barrier, these estimates put the departure from linearity at 50 mV between far below 1% and a few per cent. A higher barrier can be exposed by the same sweep: with this channel and a fixed barrier of 0.20 eV, without tunnelling, the equation for \(v\) gives a fall of 10%, which would fail the \(R^2\) criterion. The slope at zero voltage survives every one of these changes.

The temperature test has limits as well. A strongly activated intercept shows an activated process in the contact region, which a Schottky barrier can explain. A weakly activated intercept may mean no barrier, or a barrier thin enough to tunnel through: with 5 nm bending, a 0.15 eV barrier looks like about 0.09 eV in the WKB estimate.

**Requested revision.** The manuscript may state that the device is linear within ±50 mV at room temperature. To call the contacts barrier-free it needs length-dependent measurements at several temperatures, with tunnelling considered in their interpretation. If what matters is a low contact resistance, the intercept \(2R_c\) answers that directly, whether or not a barrier exists. The numerical output follows this comment.

## Computed results

```
barrier 0.15 eV, mass 0.45 m0, states 4
density 5.0e+12 cm^-2, mobility 30 cm2/Vs
channel length 2.0 um; kT/q at 300 K 25.85 mV
I0 without barrier factor 624.5 uA/um
barrier factor exp(-phi/kT) 3.021e-03
I0 1.886 uA/um
one contact resistance 13.70 kohm um
sheet resistance 41.61 kohm per square
channel resistance 83.22 kohm um; r = 6.072
total low-bias resistance 110.63 kohm um
sweep limit 50 mV
contacts only: departure at limit -22.71 %
contacts only: R-squared of line 0.995200
with channel: departure at limit -0.48 %
with channel: R-squared of line 0.999998
1% window, contacts only: 9.01 mV
1% window, with channel: 71.12 mV
phi 0.15 eV, contacts only: I/tangent at 50 mV 0.7733
   current at 10 mV 3.596e+05 pA/um
phi 0.30 eV, contacts only: I/tangent at 50 mV 0.7729
   current at 10 mV 1089 pA/um
phi 0.45 eV, contacts only: I/tangent at 50 mV 0.7729
   current at 10 mV 3.288 pA/um
device resistance 200 K / 300 K: 6.025
channel resistance 200 K / 300 K: 0.667
contact resistance from lengths, 200 K: 305.77 kohm um
contact resistance from lengths, 225 K: 109.60 kohm um
contact resistance from lengths, 250 K: 47.97 kohm um
contact resistance from lengths, 275 K: 24.30 kohm um
contact resistance from lengths, 300 K: 13.74 kohm um
barrier from length + temperature 0.1500 eV
barrier from whole 2 um device 0.0835 eV
Fermi statistics, change of conductance -0.21 %
tunnelling, bending length 15 nm: gain 1.831
   apparent barrier 0.1271 eV; departure -0.07 %
tunnelling, bending length 5 nm: gain 3.752
   apparent barrier 0.0920 eV; departure -0.00 %
band bending 0.1398 eV, contact field 0.0932 MV/cm
image lowering 57.9 meV; a = 0.207
scattering factor at 300 K 0.355
scattering factor at 200 K 0.548
apparent barrier with scattering 0.1277 eV
departure, scattering only -3.56 %
departure, scattering + image -0.18 %
I/tangent at 0.5 V: ideal 0.417
I/tangent at 0.5 V: scattering + image 1.018
oxide field 2.32 MV/cm
gate overdrive 69.6 V
```
